Question: Can I keep a decaying hydrogen state adiabatic by turning the field more slowly?

I am modelling two resonances of hydrogen in crossed fields. The magnetic field points along z, and an electric field of fixed strength turns once round it in the xy plane in a time T. The states decay, so my 2×2 Hamiltonian is non-Hermitian, but its two complex eigenvalues stay well apart. I prepare the shorter-lived eigenstate and want the surviving atoms to be in that same eigenstate at the end. Can I just make T large, as in the ordinary adiabatic theorem? And what happens if I take the fields round an exceptional point instead?

Answer

No. A long enough T leaves the survivors in the other eigenstate. The argument that slower driving must improve the following is wrong, and it fails at one identifiable line.

The model and the equation to be solved

Take a spinless electron and keep two states: 2s, with zero width, and 2p with magnetic quantum number +1 along the magnetic field B, with width Γ. A width Γ means that a population decays as exp(−Γt/ħ). The field B sets the energy Δ of the 2p state above the 2s state. The electric field has strength F and azimuth φ = ωt, with ω = 2π/T. It adds the energy eF(x cos φ + y sin φ), where e is the elementary charge. The matrix element of this term from 2s to 2p, taken with the hydrogen wave functions, is V exp(−iφ) with V = 3ea₀F/√2 and a₀ the Bohr radius. In the basis (2s, 2p), written row by row,

H = [[0, V exp(iφ)], [V exp(−iφ), D]],  D = Δ − iΓ/2,  (1)

and iħ dψ/dt = Hψ. The eigenvalues do not depend on φ:

λ± = [D ± √(D² + 4V²)]/2 = E± − iΓ±/2,

where the root has positive real part.

Assume the model values Γ = 0.4 μeV and Δ = 10 μeV, and take F = 200 V/cm, so that V = 2.25 μeV. All numbers below belong to this two-state model. The energies differ by E₊ − E₋ = 11.0 μeV, and the widths are Γ₊ = 0.382 μeV and Γ₋ = 0.0175 μeV. Your shorter-lived state is the + state.

A non-Hermitian matrix has separate right eigenvectors (columns R) and left eigenvectors (rows L):

R± = (V, λ± exp(−iφ))/N±,
L± = N± (V, λ± exp(iφ))/(V² + λ±²),

with N± = √(V² + |λ±|²), so that each R has unit length. Because λ₊λ₋ = −V², they are biorthogonal: L_j R_k = δ_jk.

Call the prepared state n and the other one m. Write ψ = c_n R_n + c_m R_m and define r = c_m/c_n, with r(0) = 0. "Following" means that |r| stays small, however much the whole state decays. With K_jk = L_j dR_k/dt, multiplying the Schrödinger equation by L_m gives

dc_m/dt = −(iλ_m/ħ + K_mm) c_m − K_mn c_n,

and the same equation holds with n and m exchanged. The quotient rule then gives

dr/dt = −iΩr − K_mn + K_nm r²,
Ω = (λ_m − λ_n)/ħ − i(K_mm − K_nn).  (2)

Define a = iK_mn/Ω. Its modulus ε = |a| is the adiabatic ratio, the coupling divided by the gap frequency.

For the turning field all coefficients are constant. With g = λ_m − λ_n,

K_mn = −iω (N_m/N_n) λ_n/g,  Ω = g/ħ − ωD/g.  (3)

Since N_m²/N_n² = |λ_m/λ_n|, we have |K_mn| = ωV/|g|, and ε is the same for either starting state. For large T,

ε ≈ A/T,  A = 2πħV/|g|² = 0.0773 ns.

The wrong attempt (its conclusion is false)

W1. The driving is slow, so r is small. Drop the r² term in (2).

W2. The remaining linear equation has the solution r(t) = a[1 − exp(−iΩt)].

W3. The exponential is a phase factor, and taking more time just lets it go round more often. Hence |r| ≤ 2ε at all times.

W4. Since ε ≈ A/T, slower driving improves the following of either state without limit. For T = 100 ns, an atom prepared in the + state ends with |r| ≤ 0.00155. (Wrong.)

The symptom

This problem can be solved with no adiabatic approximation. Put ψ = (χ₁, χ₂ exp(−iφ)). Then χ obeys a Schrödinger equation with a constant matrix:

H′ = [[0, V], [V, D − ħω]],  χ(t) = exp(−iH′t/ħ) χ(0).  (4)

After one full turn ψ and χ coincide.

So χ is a sum of two decaying modes, whose eigenvectors and widths tend to those of H at φ = 0 as ω → 0. The initial vector R₊ is not an eigenvector of H′, because the extra term −ħω acts on its second component and leaves its first alone. It therefore contains some of the long-lived mode. If the field keeps turning, that mode must eventually dominate. Line W3 says that the state stays close to R₊ for ever, and both cannot be true.

The survival probability P = |ψ(T)|² shows the conflict within a single turn. At T = 100 ns, an atom decaying with the width of the + state would have P ≈ exp(−Γ₊T/ħ) = 5.8 × 10⁻²⁶. Equation (4) gives P = 4.1 × 10⁻⁸. The survivors are far too numerous to be in the state they were supposed to follow.

The faulty line

It is W3. The frequency Ω is complex, with

Im Ω = (Γ_n − Γ_m)/(2ħ) − Re(K_mm − K_nn),

so the modulus of exp(−iΩt) is exp(t Im Ω). When the prepared state is the more damped one, lengthening T reduces the prefactor a as 1/T but raises the exponent in proportion to T. Line W4 counted the first effect and missed the second. Line W1 then fails as a consequence, once r has grown large.

The mended derivation

Let a two-level H depend smoothly on t/T along a fixed path, with distinct eigenvalues everywhere on the path. For large T the K_jk and a are then of order 1/T, and da/dt is of order 1/T².

Put Φ(t) = ∫₀ᵗ Ω dt′. Without its r² term, equation (2) has the solution

r(t) = −∫₀ᵗ K_mn(t′) exp(−i[Φ(t) − Φ(t′)]) dt′.

One integration by parts gives

r(t) = a(t) − a(0) exp(−iΦ(t)) − ∫₀ᵗ (da/dt′) exp(−i[Φ(t) − Φ(t′)]) dt′.  (5)

The modulus of exp(−iΦ) is exp G, where

G(t) = ∫₀ᵗ (Γ_n − Γ_m) dt′/(2ħ) − Re ∫₀ᵗ (K_mm − K_nn) dt′.  (6)

At a given point of the path the first term is proportional to T. The second is geometric: it depends on the stretch of path covered and not on the speed. The sign of the width difference separates two cases.

Case 1: Γ_n ≤ Γ_m along the whole path. For t′ ≤ t, the difference G(t) − G(t′) has an upper bound independent of T. Every term of (5) is then of order 1/T. Restoring K_nm r² adds a term of order 1/T³ integrated over a time T, so the estimate also holds for the full equation (2). This is the two-level form of the Nenciu–Rasche adiabatic theorem: the least damped state is followed, with an error of order 1/T.

Case 2: Γ_n > Γ_m along the path, except possibly at its ends, and K_mn(0) ≠ 0. Take the factor exp(−iΦ(t)) out of the last two terms of (5). The integral that remains contains exp(iΦ(t′)), which is now bounded, and a second integration by parts shows it to be of order 1/T². The term a(0) dominates it, so

r(t) ≈ a(t) − a(0) exp(−iΦ(t)),
|r(t)| ≈ ε(0) exp G(t) once exp G ≫ 1.  (7)

The dropped term K_nm r² is smaller than Ωr by the factor |K_nm r/Ω|, which is of order 1/T while |r| ≤ 1. We may therefore use (7) up to |r| = 1. Leaving out the geometric term, which does not grow with T, this point is reached at the time t* given by

∫ (Γ_n − Γ_m) dt/(2ħ) ≈ ln(1/ε(0)),  (8)

with the integral taken from 0 to t*. Over the whole path the left side grows as T and the right side as ln T. Every sufficiently slow passage therefore contains a jump. After it, 1/r obeys (2) with n and m exchanged, so the exponential now damps it, and it falls to order 1/T. The system follows the less damped state from then on.

The jump needs no large transfer of amplitude. Multiplying (7) by |c_n| ≈ exp(−Γ₊t/2ħ) for the turning field gives |c_m| ≈ ε exp(−Γ₋t/2ħ). The start of the motion puts an amplitude ε into the long-lived state, and the prepared state decays to below that level. This predicts P ≈ ε² exp(−Γ₋T/ħ) = 4.2 × 10⁻⁸ at T = 100 ns, which accounts for the survivors found above.

The size of the error

With the constant coefficients (3), the full equation (2) can be integrated. Its right side factorises as K_nm (r − r₁)(r − r₂), where

r₁ = 2iK_mn/(Ω + W),  r₂ = i(Ω + W)/(2K_nm),
W = Ω √(1 − 4K_mn K_nm/Ω²).

Since K_nm (r₁ − r₂) = −iW, the ratio (r − r₁)/(r − r₂) varies as exp(−iWt). With r(0) = 0,

r(t) = r₁ [1 − exp(−iWt)]/[1 − (r₁/r₂) exp(−iWt)].  (9)

For slow driving |r₁| ≈ ε and |r₂| ≈ 1/ε. At long times r tends to r₁ if the prepared state is the less damped one, and to r₂ if it is the more damped one. After one turn, (9) gives:

T in ns ; claimed bound 2ε ; |r| starting in + ; |r| starting in −
2 ; 0.0933 ; 0.121 ; 0.0712
4 ; 0.0423 ; 0.0722 ; 0.0244
10 ; 0.0160 ; 0.132 ; 0.00843
20 ; 0.00786 ; 0.979 ; 0.00392
40 ; 0.00390 ; 105 ; 0.00195
100 ; 0.00155 ; 1290 ; 7.75 × 10⁻⁴

The long-lived state respects the claimed bound in every row. Your state improves from the first row to the second and then gets worse. In the last row |r| exceeds the claimed bound by a factor of 8.3 × 10⁵ and has reached 1/ε. In that regime, slowing down further makes the unwanted state purer.

Three times describe the failure. Define τ = 2ħ/(Γ₊ − Γ₋) = 3.61 ns. By (7), the growing part of |r| at the end of the turn is about (A/T) exp(T/τ).

• This expression is smallest at T = τ, where it equals 0.058. Slowing down beyond that increases it.

• It reaches 1 at T = 20.1 ns. Slower turns end with the unwanted state dominant.

• Within a slower turn, (8) puts the jump at t* ≈ τ ln(1/ε). For T = 100 ns this is 25.8 ns after the start.

To keep your state, choose T near τ.

Going round an exceptional point

Now hold φ = 0 and vary B and F instead, that is, Δ and V. The squared splitting g² = D² + 4V² vanishes at Δ = 0 and V = Γ/4, which in the model means F = 8.91 V/cm. There the two eigenvalues and the two eigenvectors coincide: this is the exceptional point. Take the loop

V = Γ/4 + ρ cos θ,  Δ = 2ρ sin θ,  0 < ρ < Γ/4,

with θ running uniformly from 0 to 2π or from 0 to −2π. Substitution gives

g² = 4ρ² + 2Γρ exp(−iθ).  (10)

This circle encloses zero, so g changes sign in one circuit and each eigenvalue ends as the other. The widths are equal where g² is real and positive, which happens at the start and the end of the loop and nowhere between. One branch is therefore the less damped one throughout the circuit. Also K_mn(0) ≠ 0, because K_mn = L_m (dH/dt) R_n/(λ_n − λ_m), and at θ = 0 this is proportional to V² dΔ/dt. Cases 1 and 2 thus apply to the two branches.

For increasing θ, the root of (10) that starts positive moves into the lower half plane. The branch that starts with the higher energy is then the more damped one. The less damped branch starts as the lower state and ends as the upper state. For decreasing θ, equation (10) is replaced by its complex conjugate, and the less damped branch starts as the upper state and ends as the lower one.

An atom prepared on the less damped branch follows it by case 1, and an atom prepared on the other branch jumps to it by case 2. A sufficiently slow loop therefore leaves the survivors in the upper state for increasing θ and in the lower state for decreasing θ, whichever eigenstate was prepared. The loop is chiral: its direction selects the final state.